# Bulk impedance of a magnetically enhanced capacitive discharge

Dear Martin,

A static magnetic field parallel to the electrodes changes the bulk impedance of your discharge from $L_p(\nu+j\omega)$ to

$$Z=L_p\left[(\nu+j\omega)+\frac{\omega_{ce}^2}{\nu+j\omega}\right],\qquad L_p=\frac{d}{\varepsilon_0\omega_p^2A}=\frac{m\,d}{e^2nA},$$

provided that the Hall current can flow freely. If it is blocked, the field drops out of $Z$. Below I derive both statements twice, first from the momentum balance of the electron fluid and then from the free flights of single electrons.

## Conventions and common premises

The $x$ axis runs from one electrode to the other, $\mathbf B=B\hat{\mathbf z}$ with $B>0$ lies parallel to the electrodes, and $y$ is the Hall direction. The bulk has length $d$, area $A$ and uniform electron density $n$. An electron has charge $-e$ and mass $m$, and

$$\omega_{ce}=\frac{eB}{m},\qquad \omega_p^2=\frac{e^2n}{\varepsilon_0m},\qquad s=\nu+j\omega .$$

Here $\nu$ is a constant collision frequency for momentum transfer. Oscillating quantities are written as $\mathrm{Re}(Qe^{j\omega t})$ with peak amplitudes $Q$, so a positive reactance is inductive and a negative one capacitive.

The current density $\mathbf J$ is that of the electrons. Ion current is left out, and displacement current is treated later as a parallel branch. The bulk voltage is $E_xd$ and the current is $J_xA$, hence $Z=E_xd/(J_xA)$. The sheaths are separate elements in series and are not part of $Z$.

"Free" Hall current means that the current closes through a path without voltage drop, so that $E_y=0$ throughout the bulk. This premise also drops the electric field induced by the alternating Hall current. "Blocked" means $J_y=0$.

## First derivation: momentum balance

**Equation of motion.** For a uniform electron fluid without a pressure gradient,

$$m\frac{d\mathbf v}{dt}=-e(\mathbf E+\mathbf v\times\mathbf B)-m\nu\mathbf v .$$

Replace $d/dt$ by $j\omega$, multiply by $-en/m$ and use $\mathbf J=-en\mathbf v$:

$$s\,\mathbf J=\varepsilon_0\omega_p^2\,\mathbf E-\frac{e}{m}\,\mathbf J\times\mathbf B .$$

Since $\mathbf J\times\mathbf B=(J_yB,\,-J_xB,\,0)$, the two components are

$$sJ_x+\omega_{ce}J_y=\varepsilon_0\omega_p^2E_x,\qquad sJ_y-\omega_{ce}J_x=\varepsilon_0\omega_p^2E_y .$$

**Free Hall current.** With $E_y=0$ the second equation gives

$$J_y=\frac{\omega_{ce}}{s}J_x .$$

Inserted into the first, this yields

$$E_x=\frac{1}{\varepsilon_0\omega_p^2}\left(s+\frac{\omega_{ce}^2}{s}\right)J_x ,$$

and multiplication by $d/(J_xA)$ gives the stated $Z$.

**Heating and reactance.** Multiply the $x$ equation by $J_x^*$. The Hall relation $\omega_{ce}J_x=sJ_y$ has the conjugate $\omega_{ce}J_x^*=s^*J_y^*$, so

$$\varepsilon_0\omega_p^2\,E_xJ_x^*=s\,|J_x|^2+s^*|J_y|^2 .$$

The real and imaginary parts are

$$\nu\left(|J_x|^2+|J_y|^2\right)\qquad\text{and}\qquad \omega\left(|J_x|^2-|J_y|^2\right).$$

The mean heating power per unit electrode area is $S=\tfrac12\mathrm{Re}(E_xJ_x^*)\,d$. The extra heating is therefore friction on the Hall current. Because $|J_y|^2=|J_x|^2\,\omega_{ce}^2/(\nu^2+\omega^2)$,

$$S=\frac{\nu d}{2\varepsilon_0\omega_p^2}|J_x|^2\left(1+\frac{\omega_{ce}^2}{\nu^2+\omega^2}\right).$$

At fixed $J_x$ the heating rises by the factor in parentheses. The reactance changes sign where the two current amplitudes are equal. The bulk is capacitive when the Hall current exceeds the discharge current, which is the condition $\omega_{ce}^2>\nu^2+\omega^2$.

**Blocked Hall current.** With $J_y=0$ the $x$ equation reduces to $sJ_x=\varepsilon_0\omega_p^2E_x$, so $Z=L_ps$. The $y$ equation then fixes the Hall field, $E_y=-\omega_{ce}J_x/(\varepsilon_0\omega_p^2)$. This field does no work, because no current flows along it, and the heating is that of the unmagnetized bulk.

## Second derivation: free flights between collisions

This route follows individual electrons and obtains a conductivity. The collisions are independent random events of frequency $\nu$, the same for every speed, and after each one the velocity is zero on average.

**Memory of one kick.** Between collisions and without an electric field, the magnetic force gives

$$\dot v_x=-\omega_{ce}v_y,\qquad \dot v_y=\omega_{ce}v_x .$$

A velocity increment $u$ along $x$ has thus turned, after a time $\tau$, into $u(\cos\omega_{ce}\tau,\ \sin\omega_{ce}\tau)$. An increment $u$ along $y$ has turned into $u(-\sin\omega_{ce}\tau,\ \cos\omega_{ce}\tau)$.

**Average over flight times.** Look at the electrons at time $t$. The probability that the last collision of an electron happened between $\tau$ and $\tau+d\tau$ earlier is $\nu e^{-\nu\tau}d\tau$. Since then it has collected the increments of the electric force, each rotated by its own age $\tau'$. The velocity left by the last collision rotates too, but its average stays zero. If $g(\tau')$ is the contribution of age $\tau'$, exchanging the order of integration gives

$$\int_0^\infty \nu e^{-\nu\tau}\int_0^{\tau}g(\tau')\,d\tau'\,d\tau=\int_0^\infty e^{-\nu\tau'}g(\tau')\,d\tau' .$$

Each kick is therefore remembered with weight $e^{-\nu\tau'}$, the probability of having had no collision since.

**Conductivity.** The field that acted at $t-\tau'$ carries the phase factor $e^{-j\omega\tau'}$. For a field along $x$ the mean velocity amplitudes are

$$\langle v_x\rangle=-\frac{eE_x}{m}\int_0^\infty e^{-s\tau'}\cos(\omega_{ce}\tau')\,d\tau'=-\frac{eE_x}{m}\,\frac{s}{s^2+\omega_{ce}^2},$$

$$\langle v_y\rangle=-\frac{eE_x}{m}\int_0^\infty e^{-s\tau'}\sin(\omega_{ce}\tau')\,d\tau'=-\frac{eE_x}{m}\,\frac{\omega_{ce}}{s^2+\omega_{ce}^2}.$$

Multiply by $-en$ and add the response to $E_y$, which follows from the second rotated increment:

$$J_x=\sigma_PE_x-\sigma_HE_y,\qquad J_y=\sigma_HE_x+\sigma_PE_y,$$

$$\sigma_P=\varepsilon_0\omega_p^2\frac{s}{s^2+\omega_{ce}^2},\qquad \sigma_H=\varepsilon_0\omega_p^2\frac{\omega_{ce}}{s^2+\omega_{ce}^2}.$$

**Free Hall current.** For $E_y=0$ the bulk is a conductor of conductivity $\sigma_P$, so

$$Z=\frac{d}{\sigma_PA}=L_p\,\frac{s^2+\omega_{ce}^2}{s}=L_p\left(s+\frac{\omega_{ce}^2}{s}\right).$$

Writing $1/s=(\nu-j\omega)/(\nu^2+\omega^2)$ separates resistance and reactance:

$$\mathrm{Re}\,Z=L_p\nu\left(1+\frac{\omega_{ce}^2}{\nu^2+\omega^2}\right),\qquad \mathrm{Im}\,Z=L_p\omega\left(1-\frac{\omega_{ce}^2}{\nu^2+\omega^2}\right).$$

The power at fixed current is proportional to $\mathrm{Re}\,Z$, which gives the heating factor. The sign of $\mathrm{Im}\,Z$ gives the capacitive condition.

**Blocked Hall current.** Setting $J_y=0$ gives $E_y=-(\sigma_H/\sigma_P)E_x$. The effective conductivity is then

$$\sigma_P+\frac{\sigma_H^2}{\sigma_P}=\frac{\varepsilon_0\omega_p^2}{s},$$

because $\sigma_P^2+\sigma_H^2=(\varepsilon_0\omega_p^2)^2/(s^2+\omega_{ce}^2)$. Hence $Z=L_ps$ again.

## Between free and blocked

Suppose the Hall current returns through a resistive path that imposes $E_y=-\zeta J_y$, with a real resistivity $\zeta\ge0$ referred to the bulk dimensions. The $y$ equation becomes $(s+\varepsilon_0\omega_p^2\zeta)J_y=\omega_{ce}J_x$, and

$$Z=L_p\left[s+\frac{\omega_{ce}^2}{s+\varepsilon_0\omega_p^2\zeta}\right].$$

The free case is $\zeta=0$, and $\zeta\to\infty$ recovers the blocked case. For finite $\zeta>0$ the real part of $Z$ contains the power delivered to the return path as well as the heating of the bulk electrons.

## Numbers for your conditions

Take O$_2$ at 1 Pa, a field of 10 mT and a drive at 13.56 MHz. For the model I assume a gas temperature of 300 K and a speed-independent rate coefficient for momentum transfer of 10⁻⁷ cm³/s. The ideal gas law then gives $\nu=$ 2.41 × 10⁷ s⁻¹, against $\omega=$ 8.52 × 10⁷ s⁻¹ and $\omega_{ce}=$ 1.76 × 10⁹ s⁻¹. The capacitive condition is met. The field at which the reactance vanishes,

$$B_0=\frac{m}{e}\sqrt{\nu^2+\omega^2},$$

is 0.503 mT in this model.

The table lists the ratio of Hall to discharge current and the changes of resistance and reactance relative to the bulk without field, all for free Hall current. None of these ratios depends on $n$, $d$ or $A$.

| $B$ (mT) | $\lvert J_y/J_x\rvert$ | resistance ratio | reactance ratio |
|---|---|---|---|
| 0.2 | 0.397 | 1.16 | 0.842 |
| 1 | 1.99 | 4.94 | −2.94 |
| 3 | 5.96 | 36.5 | −34.5 |
| 10 | 19.9 | 395 | −393 |

For absolute values I assume an electron density of 2 × 10¹⁰ cm⁻³, a bulk length of 3 cm and an area of 500 cm². Without field the bulk has a resistance of 0.0257 Ω and a reactance of 0.0907 Ω. With the field and free Hall current these become 10.2 Ω and −35.7 Ω, and the bulk voltage lags the current by 74.1 degrees.

At an assumed current density amplitude of 10 A/m², the Ohmic heating rises from 0.0643 W/m² to 25.4 W/m² of electrode area. With the Hall current blocked it stays at the first value.

## The capacitance in the circuit

The second term of $Z$ is the impedance of a parallel pair, since

$$\frac{L_p\omega_{ce}^2}{\nu+j\omega}=\frac{1}{G_H+j\omega C_H},\qquad G_H=\frac{\nu}{\omega_{ce}^2L_p},\qquad C_H=\frac{1}{\omega_{ce}^2L_p}.$$

You can therefore represent the electron branch by a resistor $L_p\nu$ and an inductor $L_p$ in series with this pair.

Displacement current along $x$ adds the vacuum capacitance $C_0=\varepsilon_0A/d=1/(\omega_p^2L_p)$ in parallel with the whole branch. Its current, relative to the electron current, has the magnitude $\omega C_0|Z|$, which is 0.0467 in the model with the field on. The susceptance of the combination is $\omega C_0-\mathrm{Im}\,Z/|Z|^2$. This is positive whenever $\mathrm{Im}\,Z<0$, so a capacitive electron branch stays capacitive when $C_0$ is added. The heating factor refers to fixed electron current, not to fixed total current.

## What each route assumes

Both routes use uniform $n$, $\mathbf B$ and $\mathbf E$ in the bulk, a constant $\nu$, no ion current, and one of the two Hall conditions. They differ in how they treat the electrons.

**The momentum balance** assumes that collisions remove mean momentum at the rate $\nu$ and that no pressure force acts. It does not need isotropic scattering. If collisions of frequency $\nu_c$ leave on average a fraction $g$ of the velocity before the collision, the loss rate is $\nu=\nu_c(1-g)$, and the derivation holds unchanged when $\nu_c$ and $g$ do not depend on speed.

**The free-flight average** assumes more about the collisions: they are independent events, their frequency is the same at every speed, and the mean velocity after each one is zero. It also assumes that an electron has felt the uniform fields throughout the flight since its last collision, without having met a sheath. In return it needs no fluid equation and no particular form of the velocity distribution.

The Hall condition is common to both routes, and it decides whether the field acts on the impedance at all. For your chamber, the first thing to establish is therefore where the current along $y$ closes.

With best regards,

Anna